# The Hopf invariant and its delicacy

**The statement.** A two-band insulator in three dimensions with zero Chern numbers is classified by an integer $\chi\in\pi_3(S^2)=\mathbb Z$. Its Chern–Simons angle is $\theta=\pi\chi$. One added band, on either side of the gap, makes it trivial.

### 1. At "two-band insulator": what is classified

Take independent particles on a lattice with two orbitals per cell, both assigned to the cell origin. The Bloch matrix $H(\mathbf k)$ is Hermitian, smooth and $2\pi$-periodic in the dimensionless, right-handed components $k_x,k_y,k_z$, so $\mathbf k$ lies on a torus $T^3$. The two eigenvalues differ at every $\mathbf k$. No symmetry other than translation is imposed. Two insulators are equivalent if a continuous path of such matrices, in a fixed orbital basis, joins them. An insulator is trivial if it is equivalent to a constant matrix.

Moving the eigenvalues linearly to $\mp1$ at fixed eigenvectors keeps them apart. Hence $H$ is equivalent to $1-2P$, where $P=uu^\dagger$ projects on the normalised lower eigenvector $u$. These projectors form the space $\mathbb{CP}^1=S^2$, so the objects to classify are maps $T^3\to S^2$.

### 2. At "zero Chern numbers": what the premise provides

Define

$$\mathbf A=i\,u^\dagger\nabla u,\qquad \mathbf B=\nabla\times\mathbf A,\qquad C_j=\frac1{2\pi}\int B_j\,d^2k, \tag{1}$$

where the integral covers a section of the zone at fixed $k_j$. By the classification of complex line bundles, $u$ can be chosen smooth and periodic on all of $T^3$ if the three Chern numbers $C_j$ vanish. Conversely, a periodic $u$ gives a periodic $\mathbf A$, and Stokes' theorem gives $C_j=0$. With such a choice, $u$ maps $T^3$ to the unit sphere $S^3\subset\mathbb C^2$, and we define

$$\chi=-\frac1{4\pi^2}\int_{T^3}\mathbf A\cdot\mathbf B\,d^3k. \tag{2}$$

### 3. At the integral: why the gauge drops out

Two periodic choices of $u$ differ by a factor $e^{-i\varphi}$, which sends $\mathbf A$ to $\mathbf A+\nabla\varphi$ and leaves $\mathbf B$ unchanged. The phase may wind: $\varphi=\boldsymbol\nu\cdot\mathbf k+\varphi_0$, with integers $\nu_j$ and periodic $\varphi_0$. Since $\nabla\cdot\mathbf B=0$, the integral in (2) changes by

$$\int\nabla\cdot(\varphi_0\mathbf B)\,d^3k+\boldsymbol\nu\cdot\int\mathbf B\,d^3k=0+4\pi^2\sum_j\nu_jC_j=0 .$$

Periodicity removes the first term, and the vanishing Chern numbers remove the second.

### 4. At "integer": the integral is a degree

Write $u=z/|z|$, where $z=(N_1+iN_2,\;N_3+iN_4)^T$ is periodic and nowhere zero, and the $N_a$ are real. Normalisation makes $u^\dagger\nabla u$ imaginary, so $\mathbf A=\mathbf a/|z|^2$ with

$$\mathbf a=-\operatorname{Im}z^\dagger\nabla z=-(N_1\nabla N_2-N_2\nabla N_1+N_3\nabla N_4-N_4\nabla N_3),$$

$$\nabla\times\mathbf a=-2(\nabla N_1\times\nabla N_2+\nabla N_3\times\nabla N_4).$$

In the scalar product, the triple products with a repeated gradient vanish. The remaining four terms are the expansion of a determinant along its first column:

$$\mathbf a\cdot\nabla\times\mathbf a=2\det[N,\partial_xN,\partial_yN,\partial_zN]. \tag{3}$$

For any smooth scalar $g$, the relation $\mathbf a\cdot(\nabla g\times\mathbf a)=0$ gives

$$(g\mathbf a)\cdot\nabla\times(g\mathbf a)=g^2\,\mathbf a\cdot\nabla\times\mathbf a. \tag{4}$$

Put $g=|z|^{-2}$ and $n=N/|N|$, noting that $|N|=|z|$. The parts of $\partial_jn$ along $N$ drop out of a determinant whose first column is $n$, so

$$\chi=-\frac1{2\pi^2}\int\frac{\det[N,\partial_xN,\partial_yN,\partial_zN]}{|N|^4}\,d^3k=-\frac1{2\pi^2}\int\det[n,\partial_xn,\partial_yn,\partial_zn]\,d^3k. \tag{5}$$

The last determinant is the oriented volume element that $n$ sweeps out on $S^3$, whose volume is $2\pi^2$. Therefore $\chi=-\deg n$, an integer.

### 5. At $\pi_3(S^2)$: why a torus is classified by it

A path of projectors defines a line bundle over $T^3\times[0,1]$. This space retracts onto $T^3$, so the bundle is trivial and $u$ can be chosen continuous along the path. Its degree is then constant: equivalent insulators have equal $\chi$.

For the converse, use Hopf's degree theorem: maps from a closed, connected, oriented three-manifold to $S^3$ are homotopic if their degrees agree. Equal $\chi$ thus gives a path of vectors $u$, and with it a path of projectors.

Every integer occurs. Take $u$ constant outside a ball in the zone. The ball with its boundary collapsed to a point is an $S^3$, on which $u$ can have any degree. The projection $u\mapsto uu^\dagger$ is the Hopf fibration $S^3\to S^2$ with fibre $S^1$. Since $\pi_3(S^1)=\pi_2(S^1)=0$, its homotopy sequence gives $\pi_3(S^2)\cong\pi_3(S^3)=\mathbb Z$. The classes with zero Chern numbers therefore correspond one to one to the elements of $\pi_3(S^2)$.

### 6. At the lattice model: counting the degree

Let $c_j=\cos k_j$, let $m$ be real and $J>0$, and take

$$z=\begin{pmatrix}\sin k_x+i\sin k_y\\ \sin k_z+i(c_x+c_y+c_z-m)\end{pmatrix},\qquad H=J\left(|z|^2-2zz^\dagger\right). \tag{6}$$

The eigenvalues are $\mp J|z|^2$. The lower eigenvector $z/|z|$ is periodic, so the Chern numbers vanish wherever the model is gapped. Expanding the squares gives

$$|z|^2=3+m^2+2(c_xc_y+c_yc_z+c_zc_x)-2m(c_x+c_y+c_z).$$

This is linear in each $c_j$ separately, so its minimum lies at one of the eight points with all $c_j=\pm1$. There $|z|^2=N_4^2$, and

$$\min_{\mathbf k}|z|^2=\min\left[(m-3)^2,(m-1)^2,(m+1)^2,(m+3)^2\right]. \tag{7}$$

The gap closes at $|m|=1$ and $|m|=3$. The determinant in (3) equals $-D$, with

$$D=c_xc_y+c_yc_z+c_zc_x-m\,c_xc_yc_z .$$

The degree is the sum of the signs of the determinant over the preimages of a regular value. The preimages of $n=(0,0,0,1)$ are those of the eight points at which $N_4>0$. There $D=N_4c_xc_yc_z\neq0$, so the value is regular and each preimage adds $c_xc_yc_z$ to $\chi$. The points with zero, one, two and three components equal to $\pi$ number $1,3,3,1$ and have $N_4=3-m,\ 1-m,\ -1-m,\ -3-m$. With the unit step $\Theta$,

$$\chi=\Theta(3-m)-3\Theta(1-m)+3\Theta(-1-m)-\Theta(-3-m)=\begin{cases}-2,&|m|<1,\\ 1,&1<|m|<3,\\ 0,&|m|>3.\end{cases} \tag{8}$$

### 7. At $\theta=\pi\chi$: what is fixed

For one occupied band with a periodic eigenvector, the Chern–Simons angle is

$$\theta=-\frac1{4\pi}\int\mathbf A\cdot\mathbf B\,d^3k. \tag{9}$$

Comparison with (2) gives $\theta=\pi\chi$ for two bands. For independent electrons filling the lower band at zero temperature, the Chern–Simons term of the orbital magnetoelectric tensor is isotropic with coefficient $\theta e^2/(2\pi h)$, defined in the bulk modulo $e^2/h$. This term is therefore $e^2/2h$ for odd $\chi$ and zero for even $\chi$, modulo $e^2/h$.

Comment 3 did not use the number of components of $u$, so (9) stays gauge invariant when empty bands are added. Comment 4 did use it, because it needed $u$ to lie on $S^3$.

### 8. At "one added band": the path that unwinds the map

Add a decoupled orbital above the gap and flatten the spectrum. Equivalence now means a path that keeps the gap between occupied and empty bands open. For $0\le t\le\pi/2$ set

$$u_t=\begin{pmatrix}u\cos t\\ \sin t\end{pmatrix},\qquad H_t=1-2u_tu_t^\dagger .$$

The vector $u_t$ is normalised and periodic, so the eigenvalues are $-1,1,1$ throughout. The path starts at $(1-2P)\oplus(+1)$ and ends at a constant matrix. Along it $\mathbf A_t=\mathbf A\cos^2t$, so

$$\theta_t=\pi\chi\cos^4t .$$

The angle goes continuously to zero with the gap open.

For an orbital added below the gap, use the upper eigenvector $v=(u_2^*,-u_1^*)^T$, which is periodic and obeys $uu^\dagger+vv^\dagger=1$. Set $v_t=(v\cos t,\ \sin t)^T$ and $H_t=2v_tv_t^\dagger-1$. The eigenvalues are $-1,-1,1$, and the path leads from $(1-2P)\oplus(-1)$ to a constant matrix.

In both cases the flattened matrix is specified by one line in $\mathbb C^3$, a point of $\mathbb{CP}^2=S^5/S^1$. The homotopy sequence now gives $\pi_3(\mathbb{CP}^2)\cong\pi_3(S^5)=0$, and the two paths carry out this contraction on the torus. An invariant that is removed by a trivial band added on either side of the gap is called *delicate*.

### 9. At "trivial": unwinding with hopping of finite range

Extend (6) with a real constant $\lambda$:

$$w=\begin{pmatrix}z\\ \lambda\end{pmatrix},\qquad H=J\left(|w|^2-2ww^\dagger\right). \tag{10}$$

The entries are trigonometric polynomials, so the hopping has finite range. At $\lambda=0$ this is (6) together with a decoupled orbital above the gap. The eigenvalues are $-J|w|^2$ and, twice, $+J|w|^2$, so the gap is

$$\Delta=2J\left(\lambda^2+\min_{\mathbf k}|z|^2\right). \tag{11}$$

For $\lambda\ne0$ it is open at every $m$. The lower band has $\mathbf A=\mathbf a/|w|^2$, and (3), (4) and (9) give

$$\theta=\frac1{2\pi}\int\frac{D}{(|z|^2+\lambda^2)^2}\,d^3k .$$

Write $D=p+qc_z$ and $|z|^2+\lambda^2=\alpha+\beta c_z$, where

$$p=c_xc_y,\qquad q=c_x+c_y-mp,$$

$$\alpha=3+m^2+\lambda^2+2p-2m(c_x+c_y),\qquad \beta=2(c_x+c_y-m).$$

An open gap means $\alpha>|\beta|$. Differentiating $\int_{-\pi}^{\pi}dk_z/(\alpha+\beta c_z)=2\pi/\sqrt{\alpha^2-\beta^2}$ with respect to $\alpha$ and $\beta$ performs the $k_z$ integral. The result is even in $k_x$ and $k_y$, so

$$\frac\theta\pi=\frac4\pi\int_0^\pi\!\!\int_0^\pi\frac{p\alpha-q\beta}{(\alpha^2-\beta^2)^{3/2}}\,dk_x\,dk_y. \tag{12}$$

### 10. In numbers: a model of KRb in an optical lattice

Model the molecules as two-level rotors, pinned one per site, with an assumed transition dipole of $\mu=$ 0.3 D. The cubic cell has an assumed edge of $\ell=$ 500 nm. Dipolar exchange moves a single rotational excitation between sites, so the excitation obeys a one-particle Bloch Hamiltonian. Two sites per cell supply the two orbitals, and a third site supplies the added band. The excitation is neutral, so $\theta$ here describes the geometry of its lowest band.

The dipolar energy scale is $V=\mu^2/(4\pi\varepsilon_0\ell^3)$, which gives $V/h=$ 109 Hz. Assume that the site energies and hopping amplitudes are tailored to the form (10), with an assumed ratio $J/V=$ 0.1. Then $J/h=$ 10.9 Hz. All results below belong to this model.

Start at $m=2$, $\lambda=0$, where $\chi=1$. Raise $\lambda$ to an assumed value $\lambda_0=$ 0.5, move $m$ to $4$, and lower $\lambda$ to zero, where $\chi=0$. Equations (7), (11) and (12) give:

| $m$ | $\lambda$ | $\Delta/h$ (Hz) | $\theta/\pi$ |
|---|---|---|---|
| 2 | 0 | 21.7 | 1 |
| 2 | 0.5 | 27.2 | 0.681 |
| 3 | 0.5 | 5.43 | 0.244 |
| 4 | 0.5 | 27.2 | 0.006 |
| 4 | 0 | 21.7 | 0 |

By comment 5, every two-band path between the two end points closes the gap. On the three-band path, $\Delta\ge2J$ on the first and last legs, and $\Delta=2J[\lambda_0^2+(m-3)^2]$ on the middle leg. The third site thus carries $\theta$ continuously from $\pi$ to $0$ while $\Delta/h$ stays at or above 5.43 Hz.